Binding energy of a vanadium acceptor in hBN-encapsulated WS₂: which mass?

Model. One hole in a parabolic valence band moves in the plane around a fixed point charge −e, the ionised acceptor. The layer's screening length is r0, the relative permittivity outside is κ, and m0 is the free-electron mass. The hole's potential energy is

V(r) = −(e²/(8 ε0 r0)) [H0(κr/r0) − Y0(κr/r0)],

with H0 the Struve and Y0 the Neumann function. The binding energy B > 0 is the energy that frees the hole to the band edge. Assumed parameters: κ = 4, r0 = 4 nm, hole mass m_h = 0.4 m0, electron mass m_e = 0.3 m0.

Let x = κr/r0, V0 = e²/(4π ε0 r0), a = 4π ε0 ħ²/(m* e²) and λ = κ²a/r0. Dividing the Hamiltonian by V0 gives

h = −(λ/2)∇² − Φ(x), Φ(x) = (π/2)[H0(x) − Y0(x)] = ∫₀^∞ e^(−xt)/√(1+t²) dt.

If −f(λ) is the lowest eigenvalue of h, then B = V0 f(λ).

To find f, use the trial functions b_i exp(−b_i x) with b_i = (3/2)^i/5, i = 0…13. With s = b_i + b_j and a common factor 2π dropped,

S_ij = b_i b_j/s², h_ij = S_ij [λ b_i b_j/2 − g(s)],
g(s) = s(1−s)/(1+s²) + s³[asinh s + asinh(1/s)]/(1+s²)^(3/2).

By the variational principle the lowest root E of det(h − ES) = 0 is an upper bound to −f. The binding energies below are evaluated with −E for f.

WRONG ATTEMPT
(1) The hole and the acceptor attract each other, so this is a two-body problem.
(2) Hence m* = m_e m_h/(m_e + m_h) = 0.171 m0.
(3) Then λ = 1.23 and B = 178 meV. This answer is wrong.

Symptom
Double m_e and the attempt's answer moves to 210 meV. Yet the model contains one hole and one fixed ion, and no conduction electron whose mass could matter.

Faulty line
Line (2) inserts the exciton's reduced mass. The hole's partner here is the ion, not an electron.

Mended derivation
For a partner of mass M the reduced mass is m_h M/(m_h + M). A fixed ion means M → ∞, so m* = m_h. Then λ = 0.529 and

B = 263 meV.

Two limits follow from h.

Strong outer screening, λ → ∞: the orbital lies at large x, where Φ → 1/x. The ground state exp(−2x/λ) has f = 2/λ, so
B → 4 Ry m*/(m0 κ²).

Dominant r0, λ → 0: the orbital lies at small x, where Φ → −ln(x/2) − γ, with γ Euler's constant. Setting x = ρ√(λ/2) gives
B → (e²/(8π ε0 r0)) ln(r0/(κ²a)) + V0[½ ln 8 − γ − ε],
where ε = 0.527 is the lowest eigenvalue of −∇² + ln ρ.

For the assumed parameters these limiting formulas give 1360 meV and 91.5 meV, so the eigenvalue of h is needed.

Size of the error
The slip lowers the model's binding energy by 85.0 meV, or 32 percent. At 300 K it inflates the Boltzmann factor exp(−B/kT) by a factor of 27.

With κ = 1, a free layer, the correct mass gives B = 642 meV. That is more than twenty times kT at 300 K, so the model's acceptor is deep on the thermal scale.